# Near- and far-field heat exchange between electric-dipolar particles

Two LiF spheres of radius 20 nm in vacuum, near 300 K, exchange heat by radiation. In the model used below, reducing their centre distance from 100 µm to 20 µm raises the thermal conductance from \(1.64\times10^{-25}\) to \(4.21\times10^{-24}\) W/K, a factor of 26. Reducing it from 1000 nm to 200 nm, again a factor of five in distance, raises the conductance from \(4.61\times10^{-19}\) to \(6.95\times10^{-15}\) W/K, a factor of 15,000. The first factor is close to \(5^2\), the second to \(5^6\). Both powers, and the passage between them, come from the squared norm of the vacuum Green tensor.

## The field of a dipole

Fields vary as \(e^{-i\omega t}\), with \(k_0=\omega/c\). A point dipole \(\mathbf p\) at the origin carries the current \(-i\omega\mathbf p\,\delta(\mathbf r)\). In the Lorenz gauge its vector potential is

\[
\mathbf A=-i\omega\mu_0\,g\,\mathbf p,\qquad g(r)=\frac{e^{ik_0r}}{4\pi r}. \tag{1}
\]

The gauge condition \(\nabla\cdot\mathbf A=i\omega\phi/c^2\) gives \(\phi=-(ic^2/\omega)\nabla\cdot\mathbf A\). Hence

\[
\mathbf E=i\omega\mathbf A-\nabla\phi
=i\omega\left[\mathbf A+\frac{1}{k_0^2}\nabla(\nabla\cdot\mathbf A)\right]
=\frac{k_0^2}{\varepsilon_0}\,\mathsf G\,\mathbf p, \tag{2}
\]

\[
\mathsf G=\left(\mathsf I+\frac{\nabla\nabla}{k_0^2}\right)g, \tag{3}
\]

where \(\mu_0\omega^2=k_0^2/\varepsilon_0\) was used.

Let \(\mathbf n=\mathbf r/r\). For a function of \(r\) alone,

\[
\partial_i\partial_j g=g''\,n_in_j+\frac{g'}{r}(\delta_{ij}-n_in_j). \tag{4}
\]

The radial derivatives are

\[
g'=\left(ik_0-\frac1r\right)g,\qquad
g''=\left[\left(ik_0-\frac1r\right)^2+\frac1{r^2}\right]g
=\left(-k_0^2-\frac{2ik_0}{r}+\frac{2}{r^2}\right)g. \tag{5}
\]

Set \(r=d\) and \(x=k_0d\). Inserting (4) and (5) in (3) gives

\[
\mathsf G=g\,[\,t(\mathsf I-\mathbf n\mathbf n)+l\,\mathbf n\mathbf n\,],\qquad
t=1+\frac ix-\frac1{x^2},\qquad l=-\frac{2i}{x}+\frac{2}{x^2}. \tag{6}
\]

In \(l\), the 1 from the unit tensor cancels the \(-1\) from \(g''/k_0^2\). This is why a dipole has no radiation field along its own axis.

## The squared norm

The squared Frobenius norm \(\|\mathsf G\|^2=\mathrm{Tr}(\mathsf G\mathsf G^\dagger)\) is the sum of the squared moduli of all nine entries. The two projectors in (6) are orthogonal, with traces 2 and 1, so

\[
\|\mathsf G\|^2=|g|^2\left(2|t|^2+|l|^2\right),\qquad |g|^2=\frac1{16\pi^2d^2}. \tag{7}
\]

The two moduli are

\[
|t|^2=\left(1-\frac1{x^2}\right)^2+\frac1{x^2}=1-\frac1{x^2}+\frac1{x^4},\qquad
|l|^2=\frac4{x^2}+\frac4{x^4}. \tag{8}
\]

Their weighted sum is \(2+(-2+4)/x^2+(2+4)/x^4\), and therefore

\[
\boxed{\;\|\mathsf G\|^2=\frac{1}{8\pi^2d^2}\left(1+\frac1{x^2}+\frac3{x^4}\right)\;} \tag{9}
\]

The far term is purely transverse. In the near term, the single longitudinal direction contributes twice as much as the two transverse ones together. The middle term is a balance: in the two transverse directions together, the cross term between the radiated and static parts, which have opposite signs, gives \(-4\) and the square of the \(i/x\) part gives \(+2\), while the longitudinal field gives \(+4\). At \(x=0.5\), for instance, \(|t|^2=13\) and \(|l|^2=80\). The bracket in (9) is then \((26+80)/2=53\).

The far and near terms are equal at \(x=3^{1/4}=1.316\). The middle term's share of the bracket is

\[
\frac{1/x^2}{1+1/x^2+3/x^4}=\frac{1}{1+x^2+3/x^2}\le\frac1{1+2\sqrt3}=0.224, \tag{10}
\]

because \(x^2+3/x^2\ge2\sqrt3\), with equality at that same \(x\). There is thus no range of distance in which the middle term dominates.

## From the norm to the exchanged power

Each particle is taken to be isotropic and to respond as an electric dipole, \(\mathbf p=\varepsilon_0\alpha\mathbf E\), where \(\alpha=\alpha'+i\alpha''\) is a volume. Each is in equilibrium at its own temperature. Repeated reflections between the particles are neglected for now.

**Fluctuations of particle 1.** Let \(C(\omega)=\int\langle p(t)p(0)\rangle e^{i\omega t}dt\) for one Cartesian component. Expanded in energy eigenstates with Boltzmann weights, \(C\) contains transitions that raise the energy by \(\hbar\omega\). The opposite operator order contains the reverse transitions, whose initial states are less populated by \(e^{-\hbar\omega/kT}\):

\[
\int\langle p(0)p(t)\rangle e^{i\omega t}dt=e^{-\hbar\omega/kT}C(\omega). \tag{11}
\]

First-order perturbation theory gives the response function \((i/\hbar)\langle[p(t),p(0)]\rangle\) for \(t>0\). This expression is real and odd in \(t\), so the imaginary part of its transform is half a full-range integral:

\[
\varepsilon_0\alpha''=\frac1{2\hbar}\int\langle[p(t),p(0)]\rangle e^{i\omega t}dt
=\frac{1-e^{-\hbar\omega/kT}}{2\hbar}\,C. \tag{12}
\]

The symmetrized spectrum is \(S_p=\tfrac12(1+e^{-\hbar\omega/kT})C\). Dividing it by (12) yields the fluctuation-dissipation theorem,

\[
S_p=\hbar\coth\!\left(\frac{\hbar\omega}{2kT}\right)\varepsilon_0\alpha''
=\frac2\omega\left(\Theta+\frac{\hbar\omega}2\right)\varepsilon_0\alpha'',\qquad
\Theta(\omega,T)=\frac{\hbar\omega}{e^{\hbar\omega/kT}-1}. \tag{13}
\]

**Field at particle 2.** Different components of the fluctuating dipole are uncorrelated and have equal spectra. From (2), the spectrum of the total squared field is

\[
S_E=\frac{k_0^4}{\varepsilon_0^2}\sum_{ij}|G_{ij}|^2S_p=\frac{k_0^4}{\varepsilon_0^2}\|\mathsf G\|^2S_p. \tag{14}
\]

The Frobenius norm appears because the source directions are averaged incoherently and particle 2 absorbs every field component equally.

**Absorption in particle 2.** The power delivered is \(\langle\mathbf E\cdot\dot{\mathbf p}_2\rangle\), and \(\dot{\mathbf p}_2\) has the amplitude \(-i\omega\varepsilon_0\alpha_2\mathbf E\). Thus

\[
\langle\mathbf E\cdot\dot{\mathbf p}_2\rangle
=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}(-i\omega)\varepsilon_0\alpha_2S_E
=\frac1\pi\int_0^\infty d\omega\,\omega\varepsilon_0\alpha_2''S_E. \tag{15}
\]

Here \(S_E\) and \(\alpha_2'\) are even in \(\omega\) and \(\alpha_2''\) is odd, so the \(\alpha_2'\) part integrates to zero.

Combining (13), (14) and (15) gives the flow from 1 to 2. The reverse flow has the same factor \(\alpha_1''\alpha_2''\|\mathsf G\|^2\), since (9) depends on distance alone. In the difference the zero-point energies cancel:

\[
P=\frac2\pi\int_0^\infty d\omega\,k_0^4\,\alpha_1''\alpha_2''\,\|\mathsf G\|^2\,[\Theta(\omega,T_1)-\Theta(\omega,T_2)]. \tag{16}
\]

## The two limits

**Far field.** For \(x\gg1\), equation (16) becomes

\[
P=\int_0^\infty d\omega\,\frac{(k_0\alpha_1'')(k_0\alpha_2'')}{d^2}\,
\frac{\omega^2}{4\pi^3c^2}\,[\Theta(\omega,T_1)-\Theta(\omega,T_2)]. \tag{17}
\]

A plane wave of amplitude \(E_0\) has intensity \(\tfrac12\varepsilon_0c|E_0|^2\) and loses the power \(\tfrac12\omega\varepsilon_0\alpha''|E_0|^2\) to a particle. This loss includes scattering, \(k_0^4|\alpha|^2/(6\pi)\) as a cross section. Radiation damping is neglected throughout, which is justified for the spheres below, where scattering is about \(10^{-6}\) of the total at the resonance. The absorption cross section is then \(\sigma=k_0\alpha''\). The factor \(\omega^2\Theta/(4\pi^3c^2)\) is the Planck radiance per unit angular frequency. Equation (17) thus describes a source emitting \(\sigma_1\) times the radiance per unit solid angle, seen by an absorber that fills the solid angle \(\sigma_2/d^2\).

**Near field.** For \(x\ll1\), the \(k_0^4\) in (16) cancels against \(3/x^4\):

\[
P=\frac{3}{4\pi^3d^6}\int_0^\infty d\omega\,\alpha_1''\alpha_2''\,[\Theta(\omega,T_1)-\Theta(\omega,T_2)]. \tag{18}
\]

The speed of light has dropped out. The exchange is an electrostatic coupling between fluctuating dipoles, and the sixth power is the square of the static \(1/d^3\) field.

**A mechanical case.** The prefactor of (18) can be checked without the fluctuation-dissipation theorem. Let each dipole component be a classical oscillator of unit mass with \(\alpha=A\omega_0^2/(\omega_0^2-\omega^2-i\gamma\omega)\), driven by thermal noise \(f\):

\[
\ddot x_1=-\omega_0^2x_1-\gamma\dot x_1+c\,x_2+f_1, \tag{19}
\]

and likewise for \(x_2\). The static dipole field gives \(c=sA\omega_0^2/(4\pi d^3)\), with \(s=2\) along the line of centres and \(s=-1\) across it.

In the steady state \(\langle x_1x_2\rangle\) is constant, so \(\langle x_2v_1\rangle=-\langle x_1v_2\rangle\equiv-u\). The constancy of \(\langle x_1v_2\rangle\) and of \(\langle x_2v_1\rangle\) gives

\[
\langle v_1v_2\rangle-\omega_0^2\langle x_1x_2\rangle-\gamma u+c\langle x_1^2\rangle=0, \tag{20}
\]
\[
\langle v_1v_2\rangle-\omega_0^2\langle x_1x_2\rangle+\gamma u+c\langle x_2^2\rangle=0. \tag{21}
\]

Subtraction gives \(u=c(\langle x_1^2\rangle-\langle x_2^2\rangle)/(2\gamma)\). The coupling must be weak in the sense \(|c|\ll\gamma\omega_0\), so that each oscillator exchanges energy with its own bath much faster than with its partner; \(|c|\ll\omega_0^2\) is not enough, and at \(|c|=\gamma\omega_0\) the power along that axis is only half the weak-coupling value. In this limit equipartition sets \(\langle x_i^2\rangle=kT_i/\omega_0^2\). The power \(cu\) received by oscillator 2, summed over the three axes with \(\sum s^2=6\), is

\[
P=\frac{\sum c^2}{2\gamma\omega_0^2}\,k(T_1-T_2)=\frac{3A^2\omega_0^2}{16\pi^2\gamma d^6}\,k(T_1-T_2). \tag{22}
\]

Equation (18) with \(\Theta=kT\) needs \(\int_0^\infty\alpha''^2d\omega=A^2\omega_0^4\gamma^2J\), where, with \(y=\omega-\omega_0^2/\omega\),

\[
J=\int_0^\infty\frac{\omega^2\,d\omega}{[(\omega_0^2-\omega^2)^2+\gamma^2\omega^2]^2}
=\int_0^\infty\frac{d\omega}{\omega^2(y^2+\gamma^2)^2}. \tag{23}
\]

The substitution \(\omega\to\omega_0^2/\omega\) shows that also \(\omega_0^2J=\int_0^\infty d\omega/(y^2+\gamma^2)^2\). Since \(dy=(1+\omega_0^2/\omega^2)d\omega\), adding the two forms gives \(2\omega_0^2J=\int_{-\infty}^\infty dy/(y^2+\gamma^2)^2=\pi/(2\gamma^3)\). The required integral is \(\pi A^2\omega_0^2/(4\gamma)\), and (18) reproduces (22).

## The conductance after spectral averaging

For identical particles at nearly equal temperatures, the conductance is \(K=\partial P/\partial T_1\). With \(F=\alpha''^2(\partial\Theta/\partial T)/(4\pi^3)\), equations (9) and (16) give

\[
K=\frac{C_2}{d^2}+\frac{C_4}{d^4}+\frac{C_6}{d^6},\quad
C_2=\int k_0^4F\,d\omega,\;\; C_4=\int k_0^2F\,d\omega,\;\; C_6=3\int F\,d\omega. \tag{24}
\]

All three coefficients are positive. The first and last terms are equal at \(d_c=(C_6/C_2)^{1/4}\). The local exponent \(-d\ln K/d\ln d\) is the average of 2, 4 and 6 weighted by the three terms, so it equals 4 at \(d_c\).

The bound (10) survives the average. The Cauchy-Schwarz inequality gives \(C_4^2\le C_2C_6/3\), hence

\[
\frac{C_2}{d^2}+\frac{C_6}{d^6}\ge\frac{2\sqrt{C_2C_6}}{d^4}\ge2\sqrt3\,\frac{C_4}{d^4}. \tag{25}
\]

## Two LiF spheres

**Polarizability.** In a uniform field \(E_0\), a small sphere has the inner potential \(-E_{\rm in}r\cos\theta\) and the outer potential \((-E_0r+B/r^2)\cos\theta\). Continuity of the potential and of the normal displacement at \(r=a\) requires

\[
E_{\rm in}=E_0-\frac B{a^3},\qquad \varepsilon E_{\rm in}=E_0+\frac{2B}{a^3}. \tag{26}
\]

Elimination gives \(B=a^3E_0(\varepsilon-1)/(\varepsilon+2)\). The dipole moment is \(4\pi\varepsilon_0B\), so

\[
\alpha=4\pi a^3\,\frac{\varepsilon-1}{\varepsilon+2}. \tag{27}
\]

**Permittivity.** With photon energy \(E=\hbar\omega\), the model is

\[
\varepsilon=1.9+\sum_j\frac{s_jE_j^2}{E_j^2-E^2-iE\Gamma_j}. \tag{28}
\]

The main phonon band has \(s=6.8\), \(E_j=38\) meV and \(\Gamma=2.3\) meV. A weak multiphonon band has \(s=0.1\), \(E_j=62\) meV and \(\Gamma=11\) meV. These are rough typical values for LiF.

The computed \(\alpha''\) peaks at 65.1 meV. There the main band contributes \(-3.50+0.19i\) to (28) and the weak band \(-0.23+0.41i\), so \(\varepsilon\approx-1.83+0.60i\). This is close to the pole of (27) at \(\varepsilon=-2\), and \(\alpha''/(4\pi a^3)=4.63\).

At the peak \(1/k_0=3029\) nm. For \(d=200\) nm this means \(x=0.066\), and the bracket in (9) is \(1.58\times10^5\). At this energy the exchange is larger by that factor than the far-field expression (17) would give at the same distance.

**Distance dependence.** The conductance at 300 K is:

| \(d\) (nm) | \(K\) (W/K) | far, middle, near (%) | exponent |
|---|---|---|---|
| 200 | \(6.95\times10^{-15}\) | 0.0006, 0.14, 99.86 | 6.00 |
| 1000 | \(4.61\times10^{-19}\) | 0.36, 3.4, 96.3 | 5.92 |
| 4055 | \(2.57\times10^{-22}\) | 38.8, 22.3, 38.8 | 4.00 |
| 20000 | \(4.21\times10^{-24}\) | 97.5, 2.3, 0.16 | 2.05 |

The crossover at 4055 nm corresponds to an effective \(1/k_0=4055/1.316=3081\) nm, within 2 % of the value at the peak. The middle share of 22.3 % nearly reaches its bound of 22.4 %. Equality in (25) would require a single frequency, so the sphere resonance makes the exchange nearly monochromatic for this purpose.

**A finite temperature difference.** At 200 nm, with one sphere at 400 K and the other at 300 K, the power is \(7.8\times10^{-13}\) W. Divided by 100 K, this is \(7.8\times10^{-15}\) W/K, 13 % above the conductance at 300 K. The permittivity was held fixed, so the rise comes from \(\partial\Theta/\partial T\), which increases with temperature. In a real crystal the phonon damping also grows with temperature, which can offset part of this rise. If all damping in the hotter sphere is raised by a third, in proportion to its temperature, the excess falls from 13 % to 8 %. The phonon energy also drops on heating, which detunes the two spheres: lowering the main band of the hotter sphere by 0.5 meV as well brings the excess to about 4 %. The size of the rise in real LiF is therefore not fixed by this model.

**Loss to the surroundings.** A sphere also radiates in all directions. Multiplying \(\sigma\) by the radiance and by \(4\pi\) gives the conductance

\[
K_0=\int_0^\infty d\omega\,\frac{k_0^3\alpha''}{\pi^2}\frac{\partial\Theta}{\partial T}=2.2\times10^{-16}\ \text{W/K}. \tag{29}
\]

At 200 nm the exchange is 32 times larger than this, and at 356 nm the two are equal. At the crossover distance \(K/K_0\) is only about \(10^{-6}\). For these spheres, the change from \(d^{-6}\) to \(d^{-2}\) therefore occurs where direct exchange is a minute part of each sphere's heat balance.

## Where the dipole result fails

**Reflections.** The field of dipole 1 polarizes particle 2, whose field returns to 1, and so on. For each axis the geometric series multiplies the transferred power by \(|1-k_0^4\alpha^2G_j^2|^{-2}\), where \(G_j=gt\) or \(gl\). In the near field the longitudinal coupling is \(k_0^2|\alpha G_j|\approx2(a/d)^3|\alpha|/(4\pi a^3)\). At the peak and \(d=10a\) this is \(2\times10^{-3}\times4.6\approx0.009\). Its square sets the scale of the correction, and the computed change in \(K\) is \(-0.007\) %. The sign is negative because \(\alpha\) is almost imaginary at the peak, which makes \(\alpha^2\) negative.

**Finite size.** The near field, squared and summed over source directions, varies as \(r^{-6}\). The average of a smooth function over a ball exceeds its central value by \((a^2/10)\nabla^2\) acting on it, to leading order. Since \(\nabla^2r^{-6}=30r^{-8}\), the relative excess is \(3(a/d)^2\), and it belongs to the quadrupole part of the applied field. Boundary conditions like (26) give an inner field factor of \(5/(2\varepsilon+3)\) for this part, in place of \(3/(\varepsilon+2)\). By reciprocity, exchange from quadrupole to dipole contributes equally. The relative correction is therefore \(6(a/d)^2=0.06\) times the spectral average of \(|5/(2\varepsilon+3)|^2/|3/(\varepsilon+2)|^2\), which comes to 4.3 % at 200 nm; higher multipoles raise this to 4.5 %. It grows as the spheres approach, and near contact the expansion in multipoles no longer justifies stopping at the dipole.

**Retardation and magnetism.** With \(k_0a=0.0066\) at the peak, retardation inside the spheres changes \(K\) by 0.001 %, and magnetic dipoles add about \(10^{-7}\) %. A metallic particle can have a much stronger magnetic response, because currents circulate in it, and (16) must then be extended.

**Comparison with real LiF.** The largest uncertainty found here lies in the absorption near the sphere resonance. At the peak the weak band supplies about two thirds of \(\mathrm{Im}\,\varepsilon\). Removing it multiplies the conductance at 200 nm by 2.3, and doubling its strength multiplies it by 0.79: the weak band lies on the sphere resonance, lowers its peak and spreads it over a wider range of energy, and at double strength it splits the single peak into two, near 59 and 67.5 meV. Doubling all damping gives a factor of 0.81. That change is mild partly because, at the peak, the loss from the main band doubles while that from the weak band falls. The value \(7\times10^{-15}\) W/K should therefore be read as uncertain by a factor of about two. Real particles may also be non-spherical, rest on a substrate or be surrounded by gas, and none of these effects has been sized here. The remaining values, including the numerical convergence, are in the numerical output below.

## Values computed for the example and the checks

```
Norm: x, |t|^2 (each transverse), |l|^2, 1+1/x^2+3/x^4
  0.1000  9901  40400  30101
  0.5000  13  80  53
  1.3161  0.755983  3.64273  2.57735
  3.0000  0.901235  0.493827  1.14815
  30.0000  0.99889  0.00444938  1.00111
Crossover x = 1.3161; largest middle share = 22.40 %
LiF spheres, rough typical parameters
radius = 20 nm, T = 300 K, eps_inf = 1.9
main band: strength 6.8, energy 38.0 meV, damping 2.3 meV
weak band: strength 0.1, energy 62.0 meV, damping 11.0 meV
static permittivity = 8.80
peak of Im alpha at 65.14 meV
Im alpha/(4 pi a^3) at peak = 4.634
1/k0 at peak = 3029 nm
k0 a at peak = 0.00660
k0 d at peak for d = 200 nm: 0.06602
1+1/x^2+3/x^4 there = 1.581e+05
d (nm), conductance (W/K), far %, middle %, near %, power n in d^-n
  200  6.9499e-15  0.0005908  0.1396  99.86  5.997
  1000  4.6134e-19  0.356  3.366  96.28  5.918
  4055  2.5717e-22  38.84  22.33  38.84  4.000
  20000  4.2102e-24  97.53  2.305  0.1648  2.053
  100000  1.6440e-25  99.91  0.09444  0.0002702  2.002
Conductance crossover distance = 4055 nm
Power 400 K to 300 K at 200 nm = 7.8305e-13 W
Conductance to surroundings = 2.2001e-16 W/K
Exchange/surroundings at 200 nm = 31.6
Exchange equals surroundings at d = 356 nm
Shift, doubled mesh step = -3.89e-13 %
Shift, cutoff 250 instead of 500 meV = -1.93e-08 %
Neglected effects on the conductance at 200 nm:
  reflections between spheres: -0.00659 %
  retardation inside spheres: 0.00114 %
  magnetic dipoles: 8.77e-08 %
  leading quadrupole term: 4.28 %
  weak band removed: factor 2.329
  weak band doubled: factor 0.785
  all damping doubled: factor 0.812
```
